# The zero-temperature Fowler-Nordheim prefactor for oxide leakage

Two gate-leakage routines can share the same tunnelling exponent and still return currents that differ by a factor of two or more. For an emitter of free-electron mass and an oxide mass of 0.42, putting the mass ratio into the prefactor when the transverse momentum is conserved multiplies the current by 2.38. An oxide lifetime estimated from injected charge is then shorter by the same factor. The comparison is made within the bare WKB model; wave matching at the interface, treated below, gives a correction of similar size. The prefactor follows from counting the electrons that reach the barrier, and the count fixes where the masses belong.

## Model and result

The algebra uses atomic units, $\hbar=e=m_e=4\pi\varepsilon_0=1$. The emitter fills $x<0$. It has an isotropic parabolic band of mass $m$, filled at zero temperature up to $E_F$ above the band bottom, which is the zero of energy. The oxide has isotropic mass $m_b$. Its conduction-band edge is

$$V(x)=E_F+\phi-Fx,\qquad x>0,$$

where $\phi$ is the barrier above the Fermi level and $F>0$ is the force on an electron. $J$ denotes the magnitude of the current density.

Four assumptions complete the model: the interface conserves transverse momentum; there is no image force; the transmission is the bare WKB exponential; and the collector states at the tunnelling energies are empty, so that there is no return current. The oxide is thicker than the tunnelling distance $\phi/F$. The result is

$$J=\frac{F^2}{16\pi^2\phi}\,e^{-B},\qquad B=\frac{4\sqrt{2m_b}\,\phi^{3/2}}{3F}, \tag{1}$$

to leading order in $1/B$ and for a deep emitter band. The square of the field and the inverse barrier height describe the prefactor; the whole current varies far more steeply, through $B$.

## The supply function

A volume $d^3k$ of momentum space holds $2\,d^3k/(2\pi)^3$ states per unit volume of emitter, counting both spins. Their velocity toward the oxide is $k_x/m$. With $D$ the transmission,

$$J=2\int_{k_x>0,\;E<E_F}\frac{d^3k}{(2\pi)^3}\,\frac{k_x}{m}\,D,\qquad E=\frac{k_x^2+k_t^2}{2m}. \tag{2}$$

Under the barrier the normal momentum is $i\kappa$, while $k_t$ keeps its value. Energy conservation reads $E=V+(k_t^2-\kappa^2)/(2m_b)$, so

$$\kappa^2=2m_b(V-E)+k_t^2=2m_b(V-w),\qquad w=E-\frac{k_t^2}{2m_b}. \tag{3}$$

The transmission therefore depends on $w$ alone. This is the energy left for normal motion after the transverse kinetic energy in the oxide has been paid. For $m=m_b$ it equals the normal energy $k_x^2/(2m)$ in the emitter.

At fixed $k_t$, $(k_x/m)\,dk_x=dE=dw$. The velocity cancels the normal density of states, and the emitter mass leaves the integrand. Let $\epsilon=k_t^2/(2m_b)$ be the transverse energy in the oxide. Then $d^2k_t=2\pi k_t\,dk_t=2\pi m_b\,d\epsilon$, and occupation requires $w+\epsilon<E_F$. Integration over transverse energy gives

$$J=\int N(w)D(w)\,dw,\qquad N(w)=\frac{2}{(2\pi)^3}\,2\pi m_b\int_0^{E_F-w}d\epsilon=\frac{m_b(E_F-w)}{2\pi^2}. \tag{4}$$

The supply function vanishes at the Fermi level and grows linearly below it, because the disc of allowed transverse momenta grows in area. An explicit count of transverse modes 1 eV below the Fermi level gives 1.00006 times this formula.

The band bottom limits (4), since a real $k_x$ needs $E\ge k_t^2/(2m)$, or $w\ge\epsilon(m_b/m-1)$.

- For $m\ge m_b$ this holds at every $w\ge0$, and (4) is complete for $0\le w\le E_F$. Any states with $w<0$ lie more than $E_F$ below the Fermi level in $w$.
- For $m<m_b$ the disc is complete if its largest $\epsilon$, which is $E_F-w$, satisfies the condition. This gives $E_F-w\le mE_F/m_b$.

Both limits are harmless when the transmission has died out before they are reached.

## Transmission near the Fermi level

Put $u=E_F-w$. The electron meets a triangle of height $\phi+u$, which ends at $x=(\phi+u)/F$. The WKB exponent is

$$S(u)=2\int_0^{(\phi+u)/F}\sqrt{2m_b(\phi+u-Fx)}\,dx=\frac{4\sqrt{2m_b}}{3F}(\phi+u)^{3/2}, \tag{5}$$

because $\int_0^{h/F}\sqrt{h-Fx}\,dx=2h^{3/2}/(3F)$. At $u=0$ this is $B$, and its slope there defines an energy $d$:

$$\frac1d=S'(0)=\frac{2\sqrt{2m_b\phi}}{F},\qquad d=\frac{F}{2\sqrt{2m_b\phi}},\qquad B=\frac{2\phi}{3d}. \tag{6}$$

Near the Fermi level $D\simeq e^{-B-u/d}$. Since $S$ is convex, it lies above its tangent, so this approximation overestimates $D$ at every $u>0$. The deep-band conditions are now explicit: $E_F\gg d$ and $mE_F/m_b\gg d$.

## The prefactor

With the lower band limit moved to infinity,

$$J\simeq\frac{m_b}{2\pi^2}e^{-B}\int_0^\infty u\,e^{-u/d}\,du
=\frac{m_b d^2}{2\pi^2}e^{-B}. \tag{7}$$

The integral is $d^2$ by one integration by parts. Inserting $d^2=F^2/(8m_b\phi)$ gives (1).

The two powers of field have separate origins. One factor $d$ is the range of $w$ that contributes; the other is the range of transverse energy available within it. Each is proportional to $F/\sqrt{\phi}$, hence $F^2/\phi$. A heavier oxide mass enlarges the transverse density of states but shrinks $d^2$ by the same factor, so it survives only in $B$.

In SI units, with $F$ now the electric field and $\phi$ in joules,

$$J=\frac{e^3F^2}{16\pi^2\hbar\phi}\exp\left[-\frac{4\sqrt{2m_b}\,\phi^{3/2}}{3\hbar eF}\right]. \tag{8}$$

For code, with $\phi$ in eV, $F$ in V/cm and $J$ in A/cm²,

$$J=\frac{1.5414\times10^{-6}}{\phi}\,F^2e^{-b/F}. \tag{9}$$

Here $b=BF$ is 253.4 MV/cm for $\phi=3.2$ eV and $m_b=0.42$, and scales as $m_b^{1/2}\phi^{3/2}$; convert it to V/cm before use in (9).

## Where a mass ratio comes from

Suppose instead that $D$ is taken to depend on the emitter's normal energy $W=k_x^2/(2m)$ alone, with $w$ replaced by $W$ in (5). At fixed $W$ the occupied disc is $k_t^2<2m(E_F-W)$, so the supply function is $m(E_F-W)/(2\pi^2)$. Repeating (7) gives

$$J_W=\frac{m d^2}{2\pi^2}e^{-B}=\frac{m}{m_b}\,\frac{F^2}{16\pi^2\phi}e^{-B}. \tag{10}$$

This treats the transverse kinetic energy as unchanged on entry to the oxide. With conserved momentum it changes from $k_t^2/(2m)$ to $k_t^2/(2m_b)$. For $m>m_b$ the rise narrows the cone of electrons that tunnel, and this removes the factor $m/m_b$.

Direct summation of (2) with the full exponent (5) confirms the distinction. With $m_b$ fixed at 0.42, emitter masses of 0.2, 0.42 and 2.0 reproduce the current for $m=1$ to within one part in a million. Using $W$ instead raises the current by 2.381, which is $1/0.42$. A routine should therefore state its transverse rule together with its masses. Conservation of $k_t$ is an assumption of the model: it requires an interface invariant under lateral translation, which an amorphous oxide need not provide, and nothing here shows which rule a real interface follows.

## Correction to the linear exponent

For a deep band the full exponent replaces $d^2$ by

$$I=\int_0^\infty u\,\exp\{-B[(1+u/\phi)^{3/2}-1]\}\,du. \tag{11}$$

Let $s=(1+u/\phi)^{3/2}-1$. Then $u=\phi[(1+s)^{2/3}-1]$ and $du=\tfrac23\phi(1+s)^{-1/3}ds$, so

$$I=\tfrac23\phi^2\int_0^\infty\left[(1+s)^{1/3}-(1+s)^{-1/3}\right]e^{-Bs}ds. \tag{12}$$

The bracket expands as $\tfrac23s-\tfrac13s^2+\tfrac{19}{81}s^3+\cdots$. Using $\int_0^\infty s^ne^{-Bs}ds=n!/B^{n+1}$ and $d^2=4\phi^2/(9B^2)$,

$$\frac{I}{d^2}=1-\frac1B+\frac{19}{9B^2}+\cdots. \tag{13}$$

The correction also shifts the apparent powers slightly. Since $1/B\propto F\phi^{-3/2}$, differentiating $\ln(I/d^2)\simeq-1/B$ makes the prefactor powers $2-1/B$ in field and $-1+3/(2B)$ in barrier height. At 2 MV/cm, where $B=126.7$, these are 1.992 and −0.988. Direct summation gives 1.9923 and −0.9885.

## Worked example

Take injection from an aluminium-like gate into an 8.0 nm SiO$_2$ film at 10 MV/cm, with 8.0 V across the oxide. The rough typical parameters are $E_F=11.7$ eV, $\phi=3.2$ eV, $m=1$ and $m_b=0.42$. The tunnelling distance is

$$\frac{3.2\ \mathrm{eV}}{1.0\ \mathrm{eV/nm}}=3.2\ \mathrm{nm}\quad(32\ \text{angstrom}),$$

well inside the film. The other quantities are $d=0.0842$ eV, $E_F/d=139$ and $B=25.341$. The prefactor coefficient is $1.5414\times10^{-6}/3.2=4.817\times10^{-7}$ A/V², and

$$J=(4.817\times10^{-7})(10^7)^2(9.873\times10^{-12})
=4.76\times10^{-4}\ \mathrm{A/cm^2},$$

or $2.01\times10^{-18}$ atomic units. Direct summation gives $4.58\times10^{-4}$ A/cm², a ratio of 0.9635 to the formula. Equation (13) gives $1-0.0395+0.0033=0.9638$.

At 8 and 12 MV/cm, with the other parameters fixed, the formula gives $5.4\times10^{-7}$ and $4.7\times10^{-2}$ A/cm². From (1),

$$\frac{d\ln J}{d\ln F}=2+B, \tag{14}$$

which is 27.3 at 10 MV/cm. At fixed oxide voltage, an error of 1 percent in thickness thus changes the current by about 27 percent to first order.

## A shallow emitter band

When $E_F$ is comparable with $d$, the integral in (7) must stop at the band bottom. For $m=m_b$,

$$\int_0^{E_F}u\,e^{-u/d}du=d^2\left[1-\left(1+\frac{E_F}{d}\right)e^{-E_F/d}\right]. \tag{15}$$

For $E_F\ll d$ the bracket tends to $E_F^2/(2d^2)$, and the prefactor becomes $m_bE_F^2/(4\pi^2)$. The field-squared law is then lost: the whole band contributes, so raising the field no longer opens more of it.

For a band 0.10 eV deep at 10 MV/cm, $E_F/d=1.19$ and the bracket is 0.333. Direct summation gives 0.344 relative to the deep-band sum. Multiplying the unrounded value by 0.9635 refers it to formula (1) and gives 0.332, close to the bracket. The curvature of the exponent lowers the deep-band sum more, since that sum reaches larger $u$.

## Temperature

At temperature $T$ the transverse integral in (4) contains the Fermi function, and $E_F-w=u$ is replaced by $k_BT\ln(1+e^{u/k_BT})$. With the linear exponent and a deep band,

$$\frac{J(T)}{J(0)}=\frac1{d^2}\int_{-\infty}^{\infty}k_BT\ln(1+e^{u/k_BT})\,e^{-u/d}\,du. \tag{16}$$

Integrate by parts. The boundary terms vanish if $\tau=k_BT/d<1$, which leaves $d^{-1}\int e^{-u/d}(1+e^{-u/k_BT})^{-1}du$. With $y=e^{-u/k_BT}$,

$$\frac{J(T)}{J(0)}=\tau\int_0^\infty\frac{y^{\tau-1}}{1+y}\,dy=\frac{\pi\tau}{\sin\pi\tau}. \tag{17}$$

To evaluate the last integral, call it $K$ and close a contour around the positive axis. The two sides of the cut give $(1-e^{2\pi i(\tau-1)})K$, and the pole at $y=-1$ gives $2\pi i\,e^{i\pi(\tau-1)}$. Their equality yields $K=\pi/\sin\pi\tau$.

In the example the factor is 1.174 at 300 K and 1.340 at 400 K. The full WKB exponent gives 1.180 and 1.351. Neglecting temperature thus lowers the WKB current by some 15 percent at 300 K. Formula (1) is low by only 12 percent against the thermal WKB current, because it exceeds the zero-temperature sum: $1/(0.9635\times1.180)=0.88$.

## Reflection at a sharp interface

The bare exponential omits wave matching. For an abrupt interface at normal incidence, let $v=k_x/m$ and $v_b=\kappa/m_b$, with $\kappa$ taken at $x=0$. Write the emitter wave as $e^{ik_xx}+re^{-ik_xx}$ and the oxide wave near the interface as $Ce^{-\kappa x}$. Continuity of $\psi$ and of $\psi'/\text{mass}$ gives

$$1+r=C,\qquad 1-r=i\frac{v_b}{v}C,\qquad |C|^2=\frac{4v^2}{v^2+v_b^2}. \tag{18}$$

The outgoing solution in the triangle is $A[\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)]$, with $z=g(\phi/F-x)$ and $g=(2m_bF)^{1/3}$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$ makes its flux $|A|^2g/(\pi m_b)$. At $x=0$, for large $B$, $\mathrm{Bi}^2\simeq e^B/(\pi\sqrt z)$ and $g\sqrt z=\kappa$. Hence $|A|^2=|C|^2\pi\sqrt z\,e^{-B}$, and the flux is $|C|^2v_be^{-B}$. Dividing by the incident flux $v$,

$$D\simeq\frac{4vv_b}{v^2+v_b^2}\,e^{-B}. \tag{19}$$

This large-$B$ factor cannot exceed 2, because $v^2+v_b^2\ge2vv_b$. In the example it is 1.955. Summing the exact transmission of the sharp, unbounded triangle gives 1.965 times the WKB sum. This factor contains the emitter mass through $v$, so the mass independence of (1) belongs to the bare-exponential model. At fixed $E_F$ the exact sum is 1.30, 1.66 and 1.98 times the WKB sum for emitter masses 0.2, 0.42 and 2.0. In the example, (1) is $1/(0.9635\times1.965)=0.53$ of the exact zero-temperature current and (10) is 1.26 of it. Formula (10) is thus the closer one here, because its spurious mass ratio happens to resemble the omitted matching factor.

## Image force and oxide dispersion

An image term adds $-1/(4\varepsilon x)$ to $V$. The total lowering $Fx+1/(4\varepsilon x)$ is smallest at $x=1/(2\sqrt{\varepsilon F})$, where it equals $\sqrt{F/\varepsilon}$; this is how far the barrier top drops below $E_F+\phi$. With a rough high-frequency permittivity of 2.1 the drop is 0.83 eV, and the WKB current rises by a factor of 12. The factor is sensitive to the permittivity: the static value 3.9 gives 4.2. With wave matching included, the rise over the exact sharp triangle is smaller, 7.5 to 9.8 for a permittivity of 2.1 and 3.2 to 3.8 for 3.9, as the image divergence is cut off at the Fermi level or at the band bottom.

The parabolic oxide band is also doubtful 3 eV below its edge. At $k_t=0$, a two-band form replaces $\kappa^2=2m_b\eta$ by $2m_b\eta(1-\eta/E_g)$, where $\eta=V-E$. For a rough gap of 9 eV and unchanged $m_b$, the exponent at the Fermi level falls from 25.3 to 22.4, which raises the exponential by a factor of 18. With $k_t^2$ added to this $\kappa^2$ and the sum over states repeated, the WKB current rises by a factor of 21.

The two-band change, and the image change at a permittivity of 2.1, are several times the prefactor corrections; at 3.9 the image change is less than twice the factor 2.38. They should not simply be multiplied onto a formula whose barrier and mass were fitted to measured currents, since such a fit already absorbs part of them. The fitted values then belong to the formula used in the fit, including its choice between (1) and (10). At 10 MV/cm the factor 2.38 is offset by raising the barrier by 0.07 eV or the oxide mass by 0.03. The offset holds at that field only: the adjusted (10) is about 0.81 of (1) at 8 MV/cm and about 1.15 of it at 12 MV/cm. Matching (1) at all fields fixes both $m_b\phi^3$ and the prefactor, which in (10) requires $\phi=2.07$ eV and $m_b=1.54$.

## Trapped charge and wear

Let a sheet of trapped electrons at depth $x_s$ raise the field by $\Delta$ on its far side. With $F_c$ the cathode field, $V_{ox}$ the fixed oxide voltage and $L$ the thickness,

$$F_cx_s+(F_c+\Delta)(L-x_s)=V_{ox},\qquad
F_c=\frac{V_{ox}}L-\Delta\left(1-\frac{x_s}{L}\right). \tag{20}$$

For $10^{12}$ electrons per cm² at mid-oxide and a static permittivity of 3.9, $F_c$ falls from 10 to 9.768 MV/cm. The tunnelling distance becomes 3.3 nm, still short of the sheet at 4 nm, so (1) applies with $F_c$. For a uniform sheet the current falls to 0.52 of its value. At this density the traps are about 10 nm apart, more than the oxide thickness, so the field is far from uniform. Point charges with a local WKB current averaged over the area give about 0.56 on a square lattice and about 0.61 at random positions.

If breakdown follows a rough injected charge of 10 C/cm², a constant current at the formula value takes

$$\frac{10}{4.756\times10^{-4}}=2.1\times10^4\ \mathrm{s}$$

to supply it, about six hours. This is at best an order of magnitude. The breakdown charge depends on field, thickness and area, and the current depends steeply on the rough parameters: $m_b=0.5$ gives 59 hours, and $\phi=3.1$ eV gives 1.7 hours.

## Use for real oxides

The thickness and field are in the range of tunnel oxides in floating-gate memory during programming; fields of 10 to 12 MV/cm are close to the breakdown field of thermal SiO$_2$. If the emitter is silicon, the free-electron band does not describe it: the electrons can occupy a shallow, quantized layer with several anisotropic valleys. The shallow-band factor of 0.34 holds for a band 0.10 eV deep at 10 MV/cm, equal masses, the bare exponential and zero temperature. At zero temperature an isotropic emitter mass of 0.19 gives 0.19, and wave matching turns the equal-mass value into 0.14 of the deep-band WKB sum. At 300 K, with the Fermi level fixed, the WKB factors 0.34 and 0.19 rise to 0.44 and 0.27 of the deep-band sum at the same temperature. Quantization and the valley structure are not sized here. When the oxide voltage in volts is below the barrier in eV, the electron reaches the collector before the triangle ends. The tunnelling is then direct, and (1) should not be used. Reflection at the collector and scattering in the oxide are also left out.

The numerical output below lists the inputs and results at higher precision.

## Computed results

```
field: 10.0 MV/cm
barrier: 3.20 eV
emitter Fermi energy: 11.7 eV
emitter mass: 1.00 electron masses
oxide mass: 0.42 electron masses
oxide thickness: 8.0 nm
oxide voltage: 8.0 V
tunnelling distance: 3.20 nm = 32.0 angstrom
decay energy d: 0.0842 eV
Fermi energy / d: 139.0
exponent B: 25.341
B times field: 253.4 MV/cm
exp(-B): 9.873e-12
universal constant (prefactor times barrier): 1.5414e-06 A eV/V^2
prefactor coefficient J exp(B)/F^2: 4.8170e-07 A/V^2
prefactor current: 4.817e+07 A/cm2
J, formula: 4.756e-04 A/cm2 = 2.011e-18 atomic units
J, k-space sum: 4.582e-04 A/cm2
k-space sum / formula: 0.9635
1 - 1/B: 0.9605
J, formula at 8 MV/cm: 5.396e-07 A/cm2
J, formula at 12 MV/cm: 4.676e-02 A/cm2
field for the power test: 2.0 MV/cm
prefactor power of field: 1.9923
prefactor power of barrier: -0.9885
supply 1 eV below Fermi level, counted/formula: 1.00006
current factor, normal energy only: 2.381
shallow band depth (emitter mass = oxide mass): 0.10 eV
current factor, shallow band: 0.344
thermal factor at 300 K: 1.180 (linearised 1.174)
thermal factor at 400 K: 1.351 (linearised 1.340)
wave-matching factor at Fermi level: 1.955
current factor, exact sharp triangle: 1.965
high-frequency permittivity (rough): 2.1
image barrier lowering: 0.828 eV
current factor, image force: 11.93
oxide gap (rough): 9.0 eV
exponent with two-band dispersion: 22.437
exponential factor, two-band dispersion: 18.25
trapped electrons at mid-oxide: 1.0e+12 per cm2
static permittivity (rough): 3.9
cathode field with traps: 9.768 MV/cm
current factor, trapped charge: 0.523
breakdown charge (rough): 10 C/cm2
time to pass it at formula J: 2.10e+04 s
```
